# The 8−N rule in selenium, arsenic and germanium telluride

## Problem

One way to describe the chalcogenides used in memory devices is by the number of bonds each atom forms. This sheet finds that number from a count of valence electrons.

Let $N$ be the mean number of valence electrons per atom. Only the s and p electrons of the outermost shell are counted; filled d shells belong to the core. Assume that

- every atom is surrounded by eight valence electrons (an octet), its share in bonds included;
- every bond is one electron pair shared by two atoms;
- all other valence electrons form lone pairs.

(a) Find the mean number of bonds per atom, $c$, in terms of $N$.

(b) Evaluate it for Se, As and GeTe.

(c) Does the result for GeTe fix the coordination of Ge and of Te separately? If not, what further information is needed?

(d) Each atom has a filled s pair and three p orbitals. A bond joins one p orbital on each of two atoms, with hopping $t>0$, and costs a repulsion energy $C>0$. Find the energy per atom for $c=0,1,2,3$ and $N=5,6$. Which $c$ is favoured? Use $t=0.08$ and $C=0.04$ hartree.

(e) Add weaker contacts of hopping $w=0.03$ hartree between neighbours that are not bonded. Which of the counts $N=5$ and $N=6$ gives an energy gap in a twofold network, and which in a threefold one?

The energies are round model parameters, not fitted to any material.

## Hints

1. For (a), add up the octets of all atoms. How often has each lone-pair electron been counted, and how often each bonding electron?
2. For (c), count bond ends. A Ge–Te bond has one end on each element, but a Ge–Ge bond has two ends on Ge.
3. For (d), two equal orbitals coupled by $t$ give levels at $-t$ and $+t$. Fill the levels from the bottom and ask when the upper ones begin to fill.
4. For (e), place the atoms on a cubic lattice and keep only the hopping between p orbitals that point at each other. Each row of atoms is then a separate chain.

## Solution

### (a) Counting the octets

Take $n$ atoms with $B$ bonds and $L$ electrons in lone pairs. Each bond holds two electrons, so the number of valence electrons is

$$nN=L+2B.$$

Now add the octets. A lone-pair electron belongs to one octet, but a bonding electron belongs to the octets of both its atoms. Hence

$$8n=L+2(2B)=(L+2B)+2B=nN+2B.$$

This gives $2B=n(8-N)$. Each bond has two ends, so the mean number of bonds per atom is

$$c=\frac{2B}{n}=8-N.$$

The orbitals tell the same story. There are $4n$ valence orbitals, one s and three p on each atom. Each bond uses two of them and makes one filled bonding and one empty antibonding level. The remaining $4n-2B$ orbitals hold lone pairs. The number of filled levels is therefore $B+(4n-2B)=4n-B$. With two electrons in each,

$$nN=2(4n-B)\quad\Rightarrow\quad \frac{2B}{n}=8-N.$$

So $8-N$ counts the empty places in the valence shell, and each bond accounts for one such place on each of its atoms.

The rule applies for $4\le N\le 8$. With $N<4$ it would ask for more than four bonds per atom, while an octet has room for four pairs. At $N=8$ it gives no bonds, as expected for closed shells.

The rule counts bonds. It gives the number of bonded neighbours if all bonds are single, which is assumed for the three solids here.

### (b) The three materials

The outer shells are

- Ge: $4s^24p^2$, four valence electrons;
- As: $4s^24p^3$, five;
- Se: $4s^24p^4$, six;
- Te: $5s^25p^4$, six.

For the elements, $N$ is the count of one atom:

$$c_{\rm Se}=8-6=2,\qquad c_{\rm As}=8-5=3.$$

For GeTe, take the average over the two atoms of the formula unit:

$$N=\frac{4+6}{2}=5,\qquad c=8-5=3.$$

Twofold atoms can link into chains or rings, and selenium does so. Threefold atoms can form layers, as in crystalline arsenic. The count fixes the number of bonds, but it does not choose between a chain and a ring.

### (c) What the average says about Ge and Te

The value 3 is a mean over equal numbers of Ge and Te atoms, so it states that

$$\frac{c_{\rm Ge}+c_{\rm Te}}{2}=3,\qquad c_{\rm Ge}+c_{\rm Te}=6.$$

One equation does not fix two unknowns. Let $g$, $h$ and $m$ be the numbers of Ge–Ge, Te–Te and Ge–Te bonds per formula unit. Counting ends gives

$$c_{\rm Ge}=2g+m,\qquad c_{\rm Te}=2h+m.$$

If all bonds join Ge to Te, then $g=h=0$ and $c_{\rm Ge}=c_{\rm Te}=m$. Their sum is 6, so each is 3. The missing information is therefore the chemical order. The ordered GeTe crystal has it, since the neighbours of each atom are of the other element.

A different network has the same mean: fourfold Ge and twofold Te. Subtracting the two end counts gives

$$4-2=2(g-h)\quad\Rightarrow\quad g=h+1\ge 1.$$

Such a network needs at least one Ge–Ge bond per Ge atom. The mean coordination alone cannot distinguish it from the ordered threefold network. This matters for a disordered phase, where chemical order cannot be taken for granted.

The two networks also differ in formal charge. An atom with $c$ bonds and an octet has $8-2c$ lone electrons. Assigning it one electron from each bond gives it $8-c$ electrons. If the neutral atom has $V$ valence electrons, the formal charge in units of $e$ is

$$q=V-(8-c)=V-8+c.$$

Threefold Ge has $q=4-8+3=-1$, and threefold Te has $q=6-8+3=+1$. Fourfold Ge and twofold Te both have $q=0$. These are bookkeeping numbers that divide each bond equally. They are not the actual charges, because the electrons of a Ge–Te bond need not be shared equally.

In the rhombohedral GeTe crystal each atom has three nearer and three more distant neighbours. The rule's three bonds are identified with the nearer ones. If all six distances became equal, the picture of three separate pair bonds would lose its basis, although the electron count would be unchanged.

### (d) Why the bonding stops at $8-N$

Put the energy of an isolated p orbital at zero. Two orbitals coupled by $t$ have the Hamiltonian

$$\begin{pmatrix}0&t\\t&0\end{pmatrix},\qquad \varepsilon^2-t^2=0,\qquad \varepsilon=\pm t.$$

An atom with $c$ bonds uses $c$ of its p orbitals. Per atom, and counting both spins, there is room for

- $c$ electrons at $-t$;
- $2(3-c)$ electrons at zero;
- $c$ electrons at $+t$.

The s pair takes two electrons, which leaves $N-2$ for these levels. For $N\ge5$ there are at least three, enough to fill the bonding levels for any $c\le3$. The number that must enter antibonding levels is what remains after the first two groups are full:

$$a=\max\left[0,\;N-2-c-2(3-c)\right]=\max\left[0,\;c-(8-N)\right].$$

The band energy per atom is $-tc+ta$. If $c\le 8-N$, this is $-tc$. If $c>8-N$, it is $-tc+t[c-(8-N)]=-t(8-N)$. Both cases are contained in $-t\min(c,8-N)$. There are $c/2$ bonds per atom, so the total is

$$E(c)=-t\min(c,8-N)+\frac{Cc}{2}.$$

Below $8-N$, one more bond per atom changes the energy by $-t+C/2$, which is a gain if $C<2t$. Above $8-N$, it changes the energy by $+C/2$, which is a loss. For $0<C<2t$ the minimum is therefore at $c=8-N$, among networks in which each p orbital takes part in at most one bond. Here $2t=0.16$ hartree and $C=0.04$ hartree, so the condition holds.

For $N=6$ the energies in hartree are

$$E(2)=-2(0.08)+0.04=-0.12,$$

$$E(3)=-2(0.08)+0.06=-0.10.$$

With $E(0)=0$ and $E(1)=-0.06$, two bonds are favoured. The third bond brings no band energy, because its bonding gain is cancelled by an electron in an antibonding level. It still costs $C/2=0.02$ hartree per atom.

For $N=5$ the energies for $c=0,1,2,3$ are $0$, $-0.06$, $-0.12$ and $-0.18$ hartree. Three bonds are favoured, but three is also the largest number this model allows. It shows that the third bond pays; it cannot test a fourth separate pair bond, which would have to involve the s orbital.

The limit of one bond per p orbital is an assumption, and the result depends on it. A p orbital points in two opposite directions and can couple to a neighbour on each side. On a cubic lattice with six equal contacts, each row is a uniform chain with levels $2t\cos k$, filled to the fraction $\nu=(N-2)/6$. If each contact keeps the same $t$ and $C$, the energy per atom is $-(12t/\pi)\sin(\pi \nu)+3C$. This is $-0.186$ hartree for $N=5$ and $-0.145$ hartree for $N=6$, below the pair-bond minima of $-0.18$ and $-0.12$. The pair-bonded network is lower only for $C$ above about $0.044$ hartree ($N=5$) or $0.052$ hartree ($N=6$). The model therefore shows where pair bonding stops. It does not show that pair bonding beats six shared contacts, which in a real solid also depends on how hopping and repulsion change with distance.

If $C>2t$, no bond pays and the minimum moves to $c=0$. The electron count then no longer decides the structure.

### (e) Gaps in the two networks

On a cubic lattice, a threefold network arises when every second atom bonds to its neighbours in the $+x$, $+y$ and $+z$ directions. The other atoms then bond in the three opposite directions. Along every row the hopping alternates $t,w,t,w$. With two atoms per cell and phase $k$ between cells, the coupling is $f=t+we^{-ik}$, and the levels are

$$\varepsilon=\pm|f|=\pm\sqrt{t^2+w^2+2tw\cos k}.$$

The smallest $|f|$ is $|t-w|$, at $k=\pi$. For $N=5$ there are three p electrons per atom for six places, so the lower band is full and the upper one empty. The gap is

$$\Delta_3=2(t-w)=2(0.05)=0.10\ \text{hartree}=2.72\ \text{eV}.$$

It vanishes at $w=t$, where bonds and contacts are no longer distinct.

A twofold network arises from helices whose bonds run along $x$, $y$ and $z$ in turn. Along every row the hopping now repeats as $t,w,w$. The Hamiltonian of the three-atom cell is

$$\begin{pmatrix}0&t&we^{-ik}\\t&0&w\\we^{ik}&w&0\end{pmatrix},$$

and its determinant condition is

$$\varepsilon^3-(t^2+2w^2)\varepsilon-2tw^2\cos k=0.$$

For $N=6$ there are four p electrons for six places, so two of the three bands are full. The top band has its minimum and the middle band its maximum at $\cos k=-1$. This follows from the cubic $\varepsilon^3-(t^2+2w^2)\varepsilon$, which must equal $2tw^2\cos k$: it rises with $\varepsilon$ in the top band and falls in the middle one. At this $k$ the condition factorizes:

$$(\varepsilon-t)(\varepsilon^2+t\varepsilon-2w^2)=0.$$

For $w<t$ the top level is $t$, and the middle one is $(-t+\sqrt{t^2+8w^2})/2$. Their difference is

$$\Delta_2=\frac{3t-\sqrt{t^2+8w^2}}{2}=\frac{0.24-\sqrt{0.0136}}{2}=0.0617\ \text{hartree}=1.68\ \text{eV}.$$

Exchanging the electron counts removes both gaps. Six electrons in the threefold network leave the upper band one third full. Five in the twofold network leave the middle band half full. In this model, each of the two networks has a gap for the electron count that the $8-N$ rule assigns to it. The converse does not hold: at $N=4$ the twofold network also has a gap, because two p electrons per atom fill the lowest of its three bands. The gap values belong to the chosen parameters and do not predict those of arsenic or selenium.

## Variation 1: two different atoms

**Question.** In the threefold model, let the p level be $+d$ on Ge and $-d$ on Te, with $d=0.03$ hartree. Are three Ge–Te bonds still favoured, and does a gap prove that they exist?

**Solution.** A bond now has levels $\pm s$, with $s=\sqrt{d^2+t^2}$. Per Ge–Te pair of atoms there are six p electrons. With $c$ bonds, $2c$ of them fill bonding levels and $2(3-c)$ fill the unbonded Te orbitals at $-d$. Dividing the energy of the pair by two gives, per atom,

$$E(c)=-cs-(3-c)d+\frac{Cc}{2}.$$

Each additional bond per atom changes this by $-(s-d)+C/2$. Bonding pays if $C<2(s-d)=0.111$ hartree, which holds for $C=0.04$ hartree. The energy falls from $-0.090$ hartree at $c=0$ to $-0.196$ hartree at $c=3$, so three is favoured among pair-bonded networks. As in (d), this does not exclude six equal Ge–Te contacts: with the same $t$ and $C$ per contact they give $-0.205$ hartree.

For $d\gg t$, $s-d\approx t^2/(2d)$, so the limit on $C$ shrinks to about $t^2/d$. A large level difference thus favours the ionic state $c=0$, with all six p electrons on Te. Ge then has no octet, and the rule does not apply.

With weak contacts, the levels of a row become $\pm\sqrt{d^2+|f|^2}$, and the gap is

$$\Delta=2\sqrt{d^2+(t-w)^2}=0.117\ \text{hartree}=3.17\ \text{eV}.$$

At $w=t$ a gap $2d=0.06$ hartree remains, although all six contacts are equal. A gap alone therefore does not prove threefold bonding in a compound.

## Variation 2: three bonds, one neighbour

**Question.** Nitrogen has five valence electrons, like arsenic. Does the rule fail for the molecule N$_2$, in which each atom has one neighbour?

**Solution.** The rule gives $8-5=3$ bonds per atom. In N$_2$ all three join the same two atoms, so the number of bonds is right, but it is not the number of neighbours.

A restricted Hartree–Fock calculation in the minimal STO-3G basis shows the count. The distance is set to 2.1 bohr. The basis has five orbitals per atom, ten in all, and the 14 electrons fill seven. Three orbitals stay empty, one for each bond. The Mayer bond order, which measures electron sharing from the density and overlap matrices, is 3.0000 in this calculation.

That number depends on the basis: at the same distance it is 2.64 in 6-31G, 2.93 in cc-pVDZ and 2.91 in cc-pVTZ. The method also leaves out electron correlation. In the minimal basis it stays at 3 when the distance is changed to 1.8 or 2.6 bohr, so it does not measure the strength of the bond. It illustrates the electron count and is neither a test of the rule nor a measured property of the molecule. For Se, As and GeTe, the step from bonds to neighbours rests on the separate assumption that the bonds are single.
